**Contact currents in the self-consistent Born iteration for one vibrating site**

The program iterates the Hartree and Fock self-energies of a level (energy `LEVEL`, lead widths `WIDTHS`) coupled with strength `COUPLING` to a vibration of energy `QUANTUM`; `filled` and `empty` are the occupied and unoccupied parts of the site spectrum. It asserts that the contact currents balance at the fixed point and that the first Born step violates the balance in the main example. The Born rules are compared with exact diagonalization of a two-orbital cluster, and the first-step currents with a grid-free calculation using digamma functions and Gauss quadrature. Further assertions cover the fourth- and sixth-order growth of the mismatch with coupling, three cases in which a truncation conserves current, the spectral sum, the energy balance and the unlimited-bias current. At 0.6 V the output shows a mismatch of 0.92 % of the converged current after one step and rounding error after 17 steps. The program also estimates neglected effects: a vibration with an assumed 1 ps lifetime heats to 0.50 quanta and lowers the current by 4.0 %, while barring double occupation at large bias reduces the current to 0.56 of its independent-spin value.

## Numerical check

```python
"""Self-consistent Born approximation (SCBA) for one vibrating tunnel site.

Result under test: if the vibrational self-energy is rebuilt from the newest
Green function until nothing changes, the currents entering the site from the
left and right leads add to zero. If the iteration is cut after k >= 1 steps
they generally do not, and the mismatch starts at order coupling**(2k+2).

Symbols (energies in eV):
  filled(E), empty(E)  : G^< = i*filled, G^> = -i*empty on the site
  LEVEL, WIDTHS        : dressed level energy, lead widths (left, right)
  QUANTUM, COUPLING    : vibrational quantum, electron-vibration coupling in
                         COUPLING*(a + a^dagger)*(n_site - 1/2)
  quanta               : mean number of vibrational quanta
Currents are for one spin species and count electrons entering the site.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.special import digamma, expit

LEVEL, WIDTHS = 0.15, (0.16, 0.04)
QUANTUM, COUPLING = 0.16, 0.08
BIAS, TEMPERATURE = 0.6, 300.0
KT = sc.k * TEMPERATURE / sc.e
BOSE = 1.0 / np.expm1(QUANTUM / KT)
UNIT = sc.e**2 / sc.h * 1e6            # microampere per volt, one spin

STEP, HALF_RANGE = 0.004, 8.0
HALF_COUNT = round(HALF_RANGE / STEP)
ENERGY = STEP * np.arange(-HALF_COUNT, HALF_COUNT + 1)
SHIFT = round(QUANTUM / STEP)
assert abs(SHIFT * STEP - QUANTUM) < 1e-12
# Principal-value kernel: trapezoid rule on points an odd distance away.
OFFSET = np.arange(-(ENERGY.size - 1), ENERGY.size)
KERNEL = np.where(OFFSET % 2 != 0, 2.0 / np.where(OFFSET == 0, 1, OFFSET), 0.0)


def moved(spectrum, steps):
    """Return spectrum(E + steps*STEP), zero outside the grid."""
    out = np.zeros_like(spectrum)
    if steps > 0:
        out[:-steps] = spectrum[steps:]
    else:
        out[-steps:] = spectrum[:steps]
    return out


def scattering(state, coupling, quanta):
    """In- and out-scattering strengths caused by the vibration."""
    filled, empty = state
    gain = (quanta + 1) * moved(filled, SHIFT) + quanta * moved(filled, -SHIFT)
    loss = (quanta + 1) * moved(empty, -SHIFT) + quanta * moved(empty, SHIFT)
    return coupling**2 * gain, coupling**2 * loss


def excess(state):
    """Site occupation minus one half (far tails cancel at finite bias only)."""
    return np.sum(state[0] - state[1]) * STEP / (4 * np.pi)


def hartree(state, coupling):
    return -2 * coupling**2 / QUANTUM * excess(state)


class Junction:
    def __init__(self, level=LEVEL, widths=WIDTHS, coupling=COUPLING,
                 bias=BIAS, quanta=BOSE):
        self.level, self.widths = level, widths
        self.coupling, self.quanta = coupling, quanta
        self.mu = (bias / 2, -bias / 2)
        self.occupied = [expit(-(ENERGY - m) / KT) for m in self.mu]
        self.vacant = [expit((ENERGY - m) / KT) for m in self.mu]

    def lead_terms(self):
        gain = sum(w * f for w, f in zip(self.widths, self.occupied))
        loss = sum(w * f for w, f in zip(self.widths, self.vacant))
        return np.array([gain, loss])

    def green(self, sigma=0.0):
        return 1 / (ENERGY - self.level + 0.5j * sum(self.widths) - sigma)

    def bare(self):
        return np.abs(self.green())**2 * self.lead_terms()

    def self_energy(self, state):
        gain, loss = scattering(state, self.coupling, self.quanta)
        width = gain + loss
        real = fftconvolve(width, KERNEL, mode="valid") / (2 * np.pi)
        sigma = hartree(state, self.coupling) + real - 0.5j * width
        return sigma, np.array([gain, loss])

    def born_step(self, state):
        sigma, rates = self.self_energy(state)
        return np.abs(self.green(sigma))**2 * (self.lead_terms() + rates)

    def iterate(self, count):
        state = self.bare()
        for _ in range(count):
            state = self.born_step(state)
        return state

    def solve(self, mix=1.0, start=None):
        state = self.bare() if start is None else start
        for count in range(1, 3001):
            new = self.born_step(state)
            change = np.max(np.abs(new - state))
            if change < 1e-11:
                return new, count
            state = state + mix * (new - state)
        raise RuntimeError("Born iteration did not converge")

    def flows(self, state):
        return [w * (f * state[1] - v * state[0]) for w, f, v in
                zip(self.widths, self.occupied, self.vacant)]

    def currents(self, state):
        return np.array([UNIT * STEP * np.sum(x) for x in self.flows(state)])


def vibration_rates(state, coupling):
    """Emission and absorption rate coefficients in 1/s."""
    filled, empty = state
    factor = coupling**2 * STEP * sc.e / sc.h
    return (factor * np.sum(moved(filled, SHIFT) * empty),
            factor * np.sum(filled * moved(empty, SHIFT)))


# --- Born rules against exact diagonalization of a two-orbital cluster -----
def cluster_test():
    kt, cut, coupling, z = 0.1, 30, 3e-4, 0.07 + 0.1j
    quanta = 1 / np.expm1(QUANTUM / kt)
    poles, angle = np.array([-0.12, 0.2]), 0.6
    weight = np.array([np.cos(angle)**2, np.sin(angle)**2])
    site, other = weight @ poles, weight[::-1] @ poles
    hop = (poles[1] - poles[0]) * np.sin(angle) * np.cos(angle)
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ladder = np.diag(np.sqrt(np.arange(1., cut)), 1)
    one = np.eye(cut)
    d = np.kron(np.kron(lower, np.eye(2)), one)
    c = np.kron(np.kron(sign, lower), one)
    coordinate = np.kron(np.eye(4), ladder + ladder.T)
    number = np.kron(np.eye(4), np.diag(np.arange(float(cut))))
    ham = (site * d.T @ d + other * c.T @ c + hop * (d.T @ c + c.T @ d)
           + QUANTUM * number
           + coupling * coordinate @ (d.T @ d - 0.5 * np.eye(4 * cut)))
    levels, vectors = np.linalg.eigh(ham)
    boltz = np.exp(-(levels - levels[0]) / kt)
    boltz /= boltz.sum()
    element = (vectors.T @ d @ vectors)**2
    gaps = levels[None, :] - levels[:, None]
    exact = np.sum(element * (boltz[:, None] + boltz[None, :]) / (z - gaps))
    sigma_exact = 1 / np.sum(weight / (z - poles)) - 1 / exact
    state = np.zeros((2, ENERGY.size))
    for pole, w in zip(poles, weight):
        index = round((pole + HALF_RANGE) / STEP)
        state[0, index] = 2 * np.pi * w * expit(-pole / kt) / STEP
        state[1, index] = 2 * np.pi * w * expit(pole / kt) / STEP
    gain, loss = scattering(state, coupling, quanta)
    sigma_born = (hartree(state, coupling)
                  + np.sum((gain + loss) / (z - ENERGY)) * STEP / (2 * np.pi))
    return abs(sigma_born / sigma_exact - 1)


cluster_error = cluster_test()
assert cluster_error < 1e-4, cluster_error


# --- First Born currents without the grid: digamma form and quadrature -----
def first_born_closed(j):
    total, lam2, q = sum(j.widths), j.coupling**2, j.quanta
    nodes, weights = np.polynomial.legendre.leggauss(12)
    edges = np.linspace(-3, 3, 121)
    half = (edges[1] - edges[0]) / 2
    grid = ((edges[:-1] + half)[:, None] + half * nodes).ravel()
    measure = np.tile(half * weights, edges.size - 1)

    def g(x):
        return 1 / (x - j.level + 0.5j * total)

    def spectral(x):
        return -2 * g(x).imag

    def filled(x):
        return spectral(x) * sum(w / total * expit(-(x - m) / KT)
                                 for w, m in zip(j.widths, j.mu))

    def empty(x):
        return spectral(x) * sum(w / total * expit((x - m) / KT)
                                 for w, m in zip(j.widths, j.mu))

    def constant(m):
        return digamma(0.5 + total / (4 * np.pi * KT)
                       + 1j * (j.level - m) / (2 * np.pi * KT))

    def filled_transform(x):
        result = 0
        for w, m in zip(j.widths, j.mu):
            running = digamma(0.5 - 1j * (x - m) / (2 * np.pi * KT))
            bracket = (constant(m) * g(x) - np.conj(constant(m) * g(x))
                       + 1j * spectral(x) * running)
            result = result + w / total * (0.5 * g(x)
                                           + 1j / (2 * np.pi) * bracket)
        return result

    above, below = grid + QUANTUM, grid - QUANTUM
    surplus = -sum(w / total * constant(m).imag / np.pi
                   for w, m in zip(j.widths, j.mu))
    sigma = (lam2 * ((q + 1) * g(below) + q * g(above)
                     - filled_transform(below) + filled_transform(above))
             - 2 * lam2 / QUANTUM * surplus)
    square = np.abs(1 / (grid - j.level + 0.5j * total - sigma))**2
    gain = lam2 * ((q + 1) * filled(above) + q * filled(below))
    loss = lam2 * ((q + 1) * empty(below) + q * empty(above))
    occ = [expit(-(grid - m) / KT) for m in j.mu]
    vac = [expit((grid - m) / KT) for m in j.mu]
    n = square * (gain + sum(w * f for w, f in zip(j.widths, occ)))
    p = square * (loss + sum(w * f for w, f in zip(j.widths, vac)))
    return np.array([UNIT * np.sum(measure * w * (f * p - v * n))
                     for w, f, v in zip(j.widths, occ, vac)])


junction = Junction()
bare_state = junction.bare()
first_state = junction.born_step(bare_state)
first = junction.currents(first_state)
closed = first_born_closed(junction)
final_state, steps_needed = junction.solve()
final = junction.currents(final_state)
current = final[0]
assert np.allclose(first, closed, rtol=1e-3, atol=0)
assert abs(first.sum() - closed.sum()) < 1e-4 * current
assert abs(first.sum()) > 1e-3 * current       # the truncation leaks
assert abs(final.sum()) < 1e-9 * current       # the fixed point does not

# Mismatch from the vibration alone, old and new spectra paired.
old_n, old_p = bare_state
new_n, new_p = first_state
pairs = ((BOSE + 1) * (old_p * moved(new_n, SHIFT)
                       - moved(old_n, SHIFT) * new_p)
         + BOSE * (moved(old_p, SHIFT) * new_n - old_n * moved(new_p, SHIFT)))
predicted_leak = UNIT * COUPLING**2 * STEP * np.sum(pairs)
assert abs(predicted_leak - first.sum()) < 1e-9 * current

# Order of the mismatch in the coupling after one and two steps.
orders = []
for cut_at in (1, 2):
    leaks = []
    for weak in (0.004, 0.008):
        trial = Junction(coupling=weak)
        leaks.append(abs(trial.currents(trial.iterate(cut_at)).sum()))
    orders.append(np.log2(leaks[1] / leaks[0]))
assert abs(orders[0] - 4) < 0.1 and abs(orders[1] - 6) < 0.1, orders

# Cases in which even the truncation conserves current.
sigma0, rates0 = junction.self_energy(bare_state)
g0 = junction.green()
strict = (bare_state * (1 + 2 * (g0 * sigma0).real)
          + np.abs(g0)**2 * rates0)
strict_currents = junction.currents(strict)
assert abs(strict_currents.sum()) < 1e-9 * current
even = Junction(level=0.0, widths=(0.1, 0.1))
even_currents = even.currents(even.iterate(1))
assert abs(even_currents.sum()) < 1e-9 * even_currents[0]
rest = Junction(bias=0.0)
assert np.max(np.abs(rest.currents(rest.iterate(1)))) < 1e-9

# Fixed point: sum rule, independence of the start, energy balance.
tail = sum(WIDTHS) / (np.pi * HALF_RANGE)
norm = np.sum(final_state) * STEP / (2 * np.pi) + tail
assert abs(norm - 1) < 1e-4, norm
full_start = np.array([bare_state.sum(axis=0), np.zeros(ENERGY.size)])
other_state, _ = junction.solve(start=full_start)
assert np.max(np.abs(other_state - final_state)) < 1e-8
emit, absorb = vibration_rates(final_state, COUPLING)
net_emission = (BOSE + 1) * emit - BOSE * absorb
heat = QUANTUM * sc.e * net_emission * 1e6
lead_loss = UNIT * STEP * np.sum(ENERGY * sum(junction.flows(final_state)))
assert abs(heat - lead_loss) < 1e-7 * heat

# Unlimited bias: continuity and unit spectral weight fix the current.
wide = Junction()
wide.occupied = [np.ones(ENERGY.size), np.zeros(ENERGY.size)]
wide.vacant = [np.zeros(ENERGY.size), np.ones(ENERGY.size)]
wide_state, _ = wide.solve()
wide_current = wide.currents(wide_state)[0] / (1 - tail)
limit = 2 * np.pi * UNIT * WIDTHS[0] * WIDTHS[1] / sum(WIDTHS)
assert abs(wide_current / limit - 1) < 2e-4
wide_first = wide.currents(wide.iterate(1))

# --- Sizes of neglected effects --------------------------------------------
# Heating: the vibration also loses quanta to its surroundings.
LIFETIME = 1e-12
hot_quanta, hot_state = BOSE, final_state
for _ in range(200):
    hot = Junction(quanta=hot_quanta)
    hot_state, _ = hot.solve(mix=0.5, start=hot_state)
    up, down = vibration_rates(hot_state, COUPLING)
    assert down > up
    target = (up + BOSE / LIFETIME) / (down - up + 1 / LIFETIME)
    miss = abs(target - hot_quanta)
    if miss < 1e-5:
        break
    hot_quanta += 0.5 * (target - hot_quanta)
assert miss < 1e-5
hot_currents = hot.currents(hot_state)
assert abs(hot_currents.sum()) < 1e-9 * hot_currents[0]


# Vertex corrections: zero-quantum weight of an isolated, empty, cold site.
def cascade(x):
    value = 0.0
    for rung in range(60, -1, -1):
        value = 1 / (x - rung * QUANTUM - COUPLING**2 * value)
    return value


pole = brentq(lambda x: x - COUPLING**2 * cascade(x - QUANTUM),
              -0.9 * QUANTUM, 0.0)
slope = (cascade(pole - QUANTUM + 1e-5) - cascade(pole - QUANTUM - 1e-5)) / 2e-5
born_weight = 1 / (1 - COUPLING**2 * slope)
ladder40 = np.diag(np.sqrt(np.arange(1., 40)), 1)
_, displaced = np.linalg.eigh(QUANTUM * np.diag(np.arange(40.))
                              + COUPLING * (ladder40 + ladder40.T))
exact_weight = displaced[0, 0]**2
assert abs(exact_weight - np.exp(-(COUPLING / QUANTUM)**2)) < 1e-10

GAP, RADIUS, BARRIER, BAND = 1.5, 0.5, 5.0, 5.0      # nm, nm, eV, eV
charging = sc.e / (4 * np.pi * sc.epsilon_0 * RADIUS * 1e-9)
blocked = sum(WIDTHS) / (2 * WIDTHS[0] + WIDTHS[1])
decay = np.sqrt(2 * sc.m_e * BARRIER * sc.e) / sc.hbar * 1e-9
off_centre = np.log(WIDTHS[0] / WIDTHS[1]) / (4 * decay)
direct = UNIT * BIAS * np.exp(-2 * decay * GAP)

# --- Output ----------------------------------------------------------------
print(f"level {LEVEL} eV, widths L {WIDTHS[0]} eV, R {WIDTHS[1]} eV")
print(f"quantum {QUANTUM} eV, coupling {COUPLING} eV")
print(f"bias {BIAS} V, temperature {TEMPERATURE:.0f} K, kT {KT:.5f} eV")
print(f"thermal quanta {BOSE:.5f}, e^2/h {UNIT:.4f} uA/V")
print(f"grid step {STEP} eV, half range {HALF_RANGE} eV")
print(f"cluster test, relative error of Born rules {cluster_error:.1e}")
print("step k | I_L (uA) | -I_R (uA) | (I_L+I_R)/I_SCBA (%)")
for k in range(7):
    pair = junction.currents(junction.iterate(k))
    print(f"{k} | {pair[0]:.5f} | {-pair[1]:.5f} | "
          f"{100 * pair.sum() / current:.5f}")
print(f"SCBA: {steps_needed} steps, I_L {final[0]:.5f}, -I_R {-final[1]:.5f} uA")
print(f"SCBA relative mismatch {abs(final.sum()) / current:.1e}")
print(f"first Born, grid-free: I_L {closed[0]:.5f}, -I_R {-closed[1]:.5f} uA")
print(f"first Born mismatch: contacts {first.sum():.6f} uA")
print(f"first Born mismatch: pair formula {predicted_leak:.6f} uA")
print(f"mismatch order in coupling: k=1 {orders[0]:.3f}, k=2 {orders[1]:.3f}")
print(f"strict 2nd order: I_L {strict_currents[0]:.5f}, "
      f"-I_R {-strict_currents[1]:.5f} uA")
print(f"symmetric site, k=1: I_L {even_currents[0]:.5f}, "
      f"-I_R {-even_currents[1]:.5f} uA")
print("bias (V) | I_SCBA (uA) | k=1 I_L | k=1 -I_R | mismatch (%)")
for volts in (0.1, 0.2, 0.4, 0.6, 0.8):
    trial = Junction(bias=volts)
    good = trial.currents(trial.solve()[0])
    assert abs(good.sum()) < 1e-8 * good[0]
    poor = trial.currents(trial.iterate(1))
    print(f"{volts} | {good[0]:.4f} | {poor[0]:.4f} | {-poor[1]:.4f} | "
          f"{100 * poor.sum() / good[0]:.3f}")
print(f"occupation: bare {0.5 + excess(bare_state):.4f}, "
      f"SCBA {0.5 + excess(final_state):.4f}")
print(f"Hartree shift in SCBA {hartree(final_state, COUPLING):.5f} eV")
print(f"spectral sum with tail {norm:.6f}")
print(f"emission coeff. {emit:.3e} /s, absorption coeff. {absorb:.3e} /s")
print(f"heat to vibration {heat:.5f} uW, from leads {lead_loss:.5f} uW")
print(f"total electrical power {current * BIAS:.5f} uW")
print(f"unlimited bias: SCBA {wide_current:.4f}, continuity {limit:.4f} uA")
print(f"unlimited bias, k=1: I_L {wide_first[0]:.4f}, "
      f"-I_R {-wide_first[1]:.4f} uA (no tail added)")
print(f"heating: lifetime {LIFETIME * 1e12:.0f} ps, quanta {hot_quanta:.3f}, "
      f"I {hot_currents[0]:.4f} uA")
print(f"heating changes current by {100 * (hot_currents[0] / current - 1):.2f} %")
print(f"zero-quantum weight: exact {exact_weight:.4f}, SCBA {born_weight:.4f}")
print(f"charging energy, bare sphere of {RADIUS} nm: {charging:.2f} eV")
print(f"large-bias current factor if double occupation is barred {blocked:.3f}")
print(f"gap {GAP} nm, mean field {BIAS / GAP * 10:.1f} MV/cm")
print(f"barrier {BARRIER} eV: decay constant {decay:.2f} /nm")
print(f"off-centre {off_centre:.4f} nm, level shift "
      f"{1000 * BIAS * off_centre / GAP:.1f} meV")
print(f"direct tunnelling, one channel {direct:.1e} uA")
print(f"weight outside a band of +-{BAND} eV: "
      f"{100 * sum(WIDTHS) / (np.pi * BAND):.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
level 0.15 eV, widths L 0.16 eV, R 0.04 eV
quantum 0.16 eV, coupling 0.08 eV
bias 0.6 V, temperature 300 K, kT 0.02585 eV
thermal quanta 0.00206, e^2/h 38.7405 uA/V
grid step 0.004 eV, half range 8.0 eV
cluster test, relative error of Born rules 1.7e-06
step k | I_L (uA) | -I_R (uA) | (I_L+I_R)/I_SCBA (%)
0 | 5.70142 | 5.70142 | 0.00000
1 | 5.66356 | 5.61196 | 0.91730
2 | 5.61114 | 5.62731 | -0.28752
3 | 5.62609 | 5.62456 | 0.02710
4 | 5.62433 | 5.62472 | -0.00697
5 | 5.62470 | 5.62465 | 0.00090
6 | 5.62465 | 5.62466 | -0.00012
SCBA: 17 steps, I_L 5.62466, -I_R 5.62466 uA
SCBA relative mismatch 3.2e-16
first Born, grid-free: I_L 5.66356, -I_R 5.61191 uA
first Born mismatch: contacts 0.051595 uA
first Born mismatch: pair formula 0.051595 uA
mismatch order in coupling: k=1 3.996, k=2 5.994
strict 2nd order: I_L 5.62114, -I_R 5.62114 uA
symmetric site, k=1: I_L 9.41202, -I_R 9.41202 uA
bias (V) | I_SCBA (uA) | k=1 I_L | k=1 -I_R | mismatch (%)
0.1 | 0.7872 | 0.7946 | 0.7938 | 0.102
0.2 | 1.7535 | 1.7687 | 1.7608 | 0.448
0.4 | 4.1025 | 4.1251 | 4.0954 | 0.726
0.6 | 5.6247 | 5.6636 | 5.6120 | 0.917
0.8 | 6.3336 | 6.3688 | 6.3270 | 0.659
occupation: bare 0.6560, SCBA 0.6536
Hartree shift in SCBA -0.01229 eV
spectral sum with tail 1.000000
emission coeff. 5.525e+12 /s, absorption coeff. 1.792e+13 /s
heat to vibration 0.14099 uW, from leads 0.14099 uW
total electrical power 3.37479 uW
unlimited bias: SCBA 7.7892, continuity 7.7892 uA
unlimited bias, k=1: I_L 7.6954, -I_R 7.7352 uA (no tail added)
heating: lifetime 1 ps, quanta 0.503, I 5.4019 uA
heating changes current by -3.96 %
zero-quantum weight: exact 0.7788, SCBA 0.8233
charging energy, bare sphere of 0.5 nm: 2.88 eV
large-bias current factor if double occupation is barred 0.556
gap 1.5 nm, mean field 4.0 MV/cm
barrier 5.0 eV: decay constant 11.46 /nm
off-centre 0.0303 nm, level shift 12.1 meV
direct tunnelling, one channel 2.8e-14 uA
weight outside a band of +-5.0 eV: 1.27 %
ALL CHECKS PASSED
```
